# Density profile of a Boltzmann electron accumulation layer: test program

```python
# Result under test: a Boltzmann electron accumulation layer with negligible
# bulk density has n(x) = n_s / (1 + x/x0)^2, x0 = sqrt(2) * L_s,
# L_s = sqrt(eps k T / (q^2 n_s)).
# x: depth, n_s: surface density, n_b: bulk donor density,
# L_b: Debye length of n_b, Vt = kT/q, eps: silicon permittivity.
# The reference solution integrates Poisson's equation with donors from the
# neutral bulk to the surface; it uses no first integral.
import numpy as np
from scipy import constants as c
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import i0e, gamma

q, kB, hbar, me = c.e, c.k, c.hbar, c.m_e
nm = 1e-9
per_cm3 = 1e6

# Example inputs (round or rough values)
T = 300.0
n_s = 1e16 * per_cm3
n_b = 1e12 * per_cm3
eps_r, eps_ox_r = 11.7, 3.9
t_ox = 10 * nm
m_long, m_tran = 0.916, 0.19
n_i300 = 1e10 * per_cm3
gap = 1.2            # eV, extrapolated gap for the n_i(T) scaling
F_break = 3e7        # V/m, rough silicon breakdown field
barrier, m_ox = 3.1, 0.4   # eV and electron masses, rough oxide values

eps = eps_r * c.epsilon_0
kT = kB * T
Vt = kT / q
L_s = np.sqrt(eps * kT / (q**2 * n_s))
L_b = np.sqrt(eps * kT / (q**2 * n_b))
x0 = np.sqrt(2) * L_s
F_s = 2 * Vt / x0
N_sheet = n_s * x0


def full_solution(ratio):
    """Solve v'' = exp(v) - 1 (lengths in L_b) for n_b/n_s = ratio.
    Returns n/n_s as a function of depth, and the surface slope."""
    v_s = -np.log(ratio)

    def surface(y, w):
        return w[0] - v_s
    surface.terminal = True
    sol = solve_ivp(lambda y, w: [w[1], np.expm1(w[0])], (0, 40),
                    [1e-6, 1e-6], method="DOP853", rtol=1e-11,
                    atol=1e-14, events=surface, dense_output=True)
    y_s = sol.t_events[0][0]
    return (lambda d: np.exp(sol.sol(y_s - d)[0] - v_s)), sol.sol(y_s)[1]


# Nearly vanishing bulk density: profile, shift, sheet charge, field
tiny = 1e-10
dens, slope_s = full_solution(tiny)
Ls_u = np.sqrt(tiny)             # L_s in units of L_b
x0_u = np.sqrt(2) * Ls_u
s = np.linspace(0, 100, 201)     # depth / x0
err_profile = np.max(np.abs(dens(s * x0_u) * (1 + s)**2 - 1))
assert err_profile < 2e-5        # donors alone give some 5e-6 here
s_fit = np.linspace(0, 20, 81)
a, b = np.polyfit(s_fit * x0_u / Ls_u, dens(s_fit * x0_u)**-0.5, 1)
shift_measured = b / a           # in units of L_s
assert abs(shift_measured - np.sqrt(2)) < 1e-4
part = quad(lambda r: float(dens(r * x0_u)), 0, 9, epsrel=1e-8)[0]
half = quad(lambda r: float(dens(r * x0_u)), 0, 1, epsrel=1e-8)[0]
assert abs(part - 9 / 10) < 1e-5
assert abs(half - 1 / 2) < 1e-5
assert abs(slope_s * x0_u / 2 - 1) < 1e-5


# Wrong surface slopes, zero donors, depth in L_s: u'' = exp(u)
def shoot(factor, end, event=None):
    return solve_ivp(lambda r, w: [w[1], np.exp(w[0])], (0, end),
                     [0.0, -np.sqrt(2) * factor], method="DOP853",
                     rtol=1e-11, atol=1e-13, events=event)


strong = shoot(1.05, 80)
deep_slope = -strong.y[1, -1]
assert abs(deep_slope - np.sqrt(2 * (1.05**2 - 1))) < 1e-7


def turning(r, w):
    return w[1]


turning.terminal = True
weak = shoot(0.95, 80, turning)
n_min = np.exp(weak.y_events[0][0][0])
depth_min = weak.t_events[0][0]
n_pred = 1 - 0.95**2
assert abs(n_min / n_pred - 1) < 1e-7
assert abs(depth_min / (np.sqrt(2 / n_pred)
                        * np.arccos(np.sqrt(n_pred))) - 1) < 1e-7


# Dimensional Poisson equation by finite differences of the potential
def phi(x):
    return -2 * Vt * np.log(1 + x / x0)


h = 0.5 * nm
for x in (10 * nm, 40 * nm, 200 * nm):
    curvature = (phi(x + h) - 2 * phi(x) + phi(x - h)) / h**2
    charge = q * n_s * np.exp(phi(x) / Vt) / eps
    assert abs(curvature / charge - 1) < 1e-4
assert abs(eps * F_s**2 / 2 / (n_s * kT) - 1) < 1e-12

# Donor correction for the example
dens_ex, slope_ex = full_solution(n_b / n_s)
F_full = slope_ex * Vt / L_b


def ideal(x):
    return n_s / (1 + x / x0)**2


def g(n):
    return n_b / (3 * n) * (np.log(n / n_b) + 5 / 3)


def delta_formula(x):
    return g(ideal(x)) - x0 / (x + x0) * g(n_s)


def delta_full(x):
    return float(np.log(dens_ex(x / L_b) * n_s / ideal(x)))


for x in (50 * nm, 100 * nm, 300 * nm):
    # tolerance covers the second-order terms in n_b/n
    assert abs(delta_formula(x) / delta_full(x) - 1) < 0.05


# Degeneracy: exact Fermi pressure in the balance eps F^2/2 = P
def fermi(j, eta):
    f = quad(lambda t: 2 * t**(2 * j + 1) / (1 + np.exp(t * t - eta)),
             0, 8, epsabs=0, epsrel=1e-11, limit=200)[0]
    return f / gamma(j + 1)


N_c = 12 * (me * kT / (2 * np.pi * hbar**2))**1.5 \
    * np.sqrt(m_long * m_tran**2)
r_deg = n_s / N_c
eta_s = brentq(lambda e: np.log(fermi(0.5, e) / r_deg), -15, 0,
               xtol=1e-12)
field_deg = np.sqrt(fermi(1.5, eta_s) / fermi(0.5, eta_s)) - 1
assert abs(field_deg / (r_deg / 2**3.5) - 1) < 0.02

# Quantum density at a hard wall in the fixed ideal potential
dx = 0.25 * nm
grid = dx * np.arange(1, 1200)
V_kT = 2 * np.log(1 + grid / x0)


def quantum_ratio(mass):
    """Quantum over classical density; lattice gas as normalization."""
    tau = hbar**2 / (2 * mass * me * dx**2 * kT)
    E, psi = eigh_tridiagonal(2 * tau + V_kT,
                              -tau * np.ones(grid.size - 1))
    return (psi**2 @ np.exp(-E)) / i0e(2 * tau) * np.exp(V_kT)


def wavelength(mass):
    return hbar * np.sqrt(2 * np.pi / (mass * me * kT))


ratio_q = (2 * quantum_ratio(m_long) + 4 * quantum_ratio(m_tran)) / 6
near = grid <= 200 * nm
missing = trapezoid(
    np.r_[1.0, (1 - ratio_q[near]) * np.exp(-V_kT[near])],
    np.r_[0.0, grid[near]])
quarter = (2 * wavelength(m_long) + 4 * wavelength(m_tran)) / 24
# tolerance covers terms of relative order wavelength/x0
assert abs(missing / quarter - 1) < 0.10

# Other neglected effects
l_B = q**2 / (4 * np.pi * eps * kT)
mismatch = (eps_r - eps_ox_r) / (eps_r + eps_ox_r)
F_ox = eps_r * F_s / eps_ox_r
V_ox = F_ox * t_ox
bend = Vt * np.log(n_s / n_b)
wkb = 2 * t_ox * np.sqrt(2 * m_ox * me * barrier * q) / hbar


def n_i(temp):
    return n_i300 * (temp / 300)**1.5 * np.exp(
        -gap * q / (2 * kB) * (1 / temp - 1 / 300))


T_int = brentq(lambda t: np.log(n_i(t) / n_b), 300, 600)

print(f"Temperature: {T:.0f} K; Vt = {Vt*1e3:.3f} mV")
print(f"Silicon, oxide relative permittivity: {eps_r}, {eps_ox_r}")
print(f"Surface density n_s: {n_s/per_cm3:.1e} cm^-3")
print(f"Bulk density n_b: {n_b/per_cm3:.1e} cm^-3")
print(f"Surface Debye length L_s: {L_s/nm:.2f} nm")
print(f"Shift x0: {x0/nm:.2f} nm")
print(f"Bulk Debye length L_b: {L_b/nm:.0f} nm")
print(f"Surface field, ideal: {F_s/1e5:.3f} kV/cm")
print(f"Surface field, with donors: {F_full/1e5:.3f} kV/cm")
print(f"Sheet density N: {N_sheet/1e4:.3e} cm^-2")
print(f"Sheet charge qN: {q*N_sheet*1e2:.3e} uC/cm^2")
print(f"Band bending to the bulk: {bend:.4f} eV")
print(f"Oxide thickness: {t_ox/nm:.0f} nm; drop {V_ox*1e3:.2f} mV")
print(f"Gate voltage above flat band: {bend+V_ox:.4f} V")
print("Depth nm | ideal n cm^-3 | drop mV | ln(n/ideal) full, formula")
for d in (0, 10, 50, 100, 300, 1000, 3000):
    x = d * nm
    print(f"{d:5d} | {ideal(x)/per_cm3:.3e} | {-phi(x)*1e3:.1f} | "
          f"{delta_full(x):.5f}, {delta_formula(x):.5f}")
print(f"Test, n_b/n_s: {tiny:.0e}")
print(f"Test, largest profile error to 100 x0: {err_profile:.1e}")
print(f"Test, measured shift / L_s: {shift_measured:.6f}")
print(f"Test, sheet fraction within x0: {half:.6f}")
print(f"Test, sheet fraction within 9 x0: {part:.6f}")
print(f"Slope 5% too strong: deep |u'| L_s = {deep_slope:.4f}")
print(f"Slope 5% too weak: minimum n/n_s = {n_min:.4f}")
print(f"  reached at depth {depth_min:.3f} L_s")
print(f"Band density of states N_c: {N_c/per_cm3:.2e} cm^-3")
print(f"Degeneracy, change of surface field: {field_deg*100:.4f} %")
print(f"Valley masses: {m_long}, {m_tran} electron masses")
print(f"Thermal wavelengths: {wavelength(m_long)/nm:.2f}, "
      f"{wavelength(m_tran)/nm:.2f} nm")
print(f"Quantum missing length, computed: {missing/nm:.2f} nm")
print(f"Quarter wavelength, valley mean: {quarter/nm:.2f} nm")
print(f"Missing length / x0: {missing/x0*100:.1f} %")
for d in (2, 5, 10, 20):
    i = int(round(d * nm / dx)) - 1
    print(f"Quantum/classical density at {d} nm: {ratio_q[i]:.3f}")
print(f"Coulomb length q^2/(4 pi eps kT): {l_B/nm:.2f} nm")
print(f"Coulomb length / x0: {l_B/x0:.3f}")
for d in (5, 20):
    print(f"Image energy at {d} nm, no gate: "
          f"{mismatch*l_B/(4*d*nm):.3f} kT")
print(f"Surface field / rough breakdown field: {F_s/F_break:.3f}")
print(f"Oxide field: {F_ox/1e8:.4f} MV/cm")
print(f"Oxide barrier {barrier} eV, mass {m_ox}: exponent {wkb:.0f}")
print(f"Bulk holes / electrons, rough: {(n_i300/n_b)**2:.0e}")
print(f"Intrinsic density reaches n_b near: {T_int:.0f} K (rough)")
print("verified")
```

It prints:

```
Temperature: 300 K; Vt = 25.852 mV
Silicon, oxide relative permittivity: 11.7, 3.9
Surface density n_s: 1.0e+16 cm^-3
Bulk density n_b: 1.0e+12 cm^-3
Surface Debye length L_s: 40.88 nm
Shift x0: 57.82 nm
Bulk Debye length L_b: 4088 nm
Surface field, ideal: 8.942 kV/cm
Surface field, with donors: 8.938 kV/cm
Sheet density N: 5.782e+10 cm^-2
Sheet charge qN: 9.264e-03 uC/cm^2
Band bending to the bulk: 0.2381 eV
Oxide thickness: 10 nm; drop 26.83 mV
Gate voltage above flat band: 0.2649 V
Depth nm | ideal n cm^-3 | drop mV | ln(n/ideal) full, formula
    0 | 1.000e+16 | 0.0 | 0.00000, 0.00000
   10 | 7.268e+15 | 8.2 | 0.00018, 0.00018
   50 | 2.876e+15 | 32.2 | 0.00092, 0.00092
  100 | 1.342e+15 | 51.9 | 0.00207, 0.00207
  300 | 2.611e+14 | 94.2 | 0.00919, 0.00917
 1000 | 2.988e+13 | 150.3 | 0.05702, 0.05648
 3000 | 3.575e+12 | 205.2 | 0.29281, 0.27416
Test, n_b/n_s: 1e-10
Test, largest profile error to 100 x0: 5.3e-06
Test, measured shift / L_s: 1.414215
Test, sheet fraction within x0: 0.500000
Test, sheet fraction within 9 x0: 0.900000
Slope 5% too strong: deep |u'| L_s = 0.4528
Slope 5% too weak: minimum n/n_s = 0.0975
  reached at depth 5.676 L_s
Band density of states N_c: 2.74e+19 cm^-3
Degeneracy, change of surface field: 0.0032 %
Valley masses: 0.916, 0.19 electron masses
Thermal wavelengths: 4.50, 9.87 nm
Quantum missing length, computed: 1.94 nm
Quarter wavelength, valley mean: 2.02 nm
Missing length / x0: 3.3 %
Quantum/classical density at 2 nm: 0.566
Quantum/classical density at 5 nm: 0.972
Quantum/classical density at 10 nm: 1.001
Quantum/classical density at 20 nm: 1.001
Coulomb length q^2/(4 pi eps kT): 4.76 nm
Coulomb length / x0: 0.082
Image energy at 5 nm, no gate: 0.119 kT
Image energy at 20 nm, no gate: 0.030 kT
Surface field / rough breakdown field: 0.030
Oxide field: 0.0268 MV/cm
Oxide barrier 3.1 eV, mass 0.4: exponent 114
Bulk holes / electrons, rough: 1e-04
Intrinsic density reaches n_b near: 368 K (rough)
verified
```
